\section*{Capacitive matching of a photodiode to its input transistor, part 1}

(Sections cited here and not found follow in the second part.)

\section{Result and conditions}

Let $C_D$ be all the capacitance at the amplifier input that does not change with the gate width $W$: photodiode, stray and feedback capacitance. Let $C_G$ be the whole gate capacitance, proportional to $W$. If $W$ is varied at fixed transit frequency, the series noise charge $N$ has one global minimum, at
\begin{equation}
C_G=C_D .
\end{equation}
For the pulse $h(t)=(t/\tau)\exp(1-t/\tau)$, the response to a unit charge,
\begin{equation}
N^2=\frac{\exp(2)\,\gamma\Theta}{2\tau\omega_T}\,\frac{(C_D+C_G)^2}{C_G},
\qquad
N^2_{\min}=\frac{2\exp(2)\,\gamma\Theta C_D}{\tau\omega_T}.
\label{main}
\end{equation}
Here $\Theta=k_BT$, $\omega_T=2\pi f_T=g_m/C_G$, and $g_m$ is the transconductance. The algebra is in atomic units, so $N$ is the rms noise charge as a number of electrons. The circuit relations keep their form in SI, where the right-hand sides of (\ref{main}) are divided by $e^2$.

The conditions are:
\begin{itemize}
\item Gate length and overdrive are fixed while $W$ varies. The drain current then grows in proportion to $W$.
\item The drain noise current is white, with one-sided density $4\Theta\gamma g_m$ and $\gamma$ independent of $W$. Noise that the channel induces in the gate is left out until Section~\ref{induced}.
\item The overall response from input charge to filtered output is the same for every $W$.
\item The drain potential is held (by a cascode, for instance), the output is buffered, and signal frequencies lie well below $f_T$.
\end{itemize}

\section{Why the transit frequency does not depend on width}

Take a long channel at saturation, with overdrive $V$, mobility $\mu$, length $L$ and insulator capacitance $C_{ox}$ per area. At distance $x$ from the source the channel voltage is $u(x)$ and the mobile charge per area has magnitude $C_{ox}(V-u)$. The current is the same at every $x$:
\begin{equation}
I=\mu WC_{ox}(V-u)\frac{du}{dx}.
\label{local}
\end{equation}
Integrating from $u=0$ at the source to $u=V$ at the drain gives
\begin{equation}
I=\frac{\mu WC_{ox}V^2}{2L},\qquad
g_m=\frac{dI}{dV}=\frac{\mu WC_{ox}V}{L}.
\end{equation}
For the gate charge, (\ref{local}) supplies $dx=\mu WC_{ox}(V-u)\,du/I$, so
\begin{equation}
Q=W\!\int_0^L\! C_{ox}(V-u)\,dx
=\frac{\mu W^2C_{ox}^2}{I}\int_0^V\!(V-u)^2du
=\frac{2}{3}WLC_{ox}V .
\end{equation}
Hence
\begin{equation}
C_G=\frac{dQ}{dV}=\frac23WLC_{ox},\qquad
f_T=\frac{g_m}{2\pi C_G}=\frac{3\mu V}{4\pi L^2}.
\label{ft}
\end{equation}
The width cancels from $f_T$. Widening the gate at fixed overdrive is like connecting more identical transistors in parallel, provided the resistance of the gate electrode is negligible. For a single finger contacted at one end that resistance grows with $W$; in the example below it adds under 1\% to $N^2$ at 10~$\Omega$ per square, and 8\% at 100~$\Omega$ per square, where the optimum falls to $C_G\simeq0.86\,C_D$.

\section{White noise of the channel}

Integrating (\ref{local}) only as far as $x$ gives $V^2-(V-u)^2=V^2x/L$. With $\xi=x/L$, the normalised charge is therefore
\begin{equation}
q=\frac{V-u}{V}=\sqrt{1-\xi}.
\end{equation}
A slice of length $\Delta$ has conductance $\mu WC_{ox}Vq/\Delta$. With carriers near local equilibrium it carries a Johnson noise current $j$ of density $4\Theta\mu WC_{ox}Vq/\Delta$. Let $\delta u$ be the resulting change in channel voltage. Since
$(V-u)\,\delta u'-u'\,\delta u=[(V-u)\delta u]'$, the perturbed current is
\begin{equation}
\delta I=\mu WC_{ox}\frac{d}{dx}\bigl[(V-u)\delta u\bigr]+j(x),
\label{pert}
\end{equation}
where $j(x)$ equals $j$ inside the slice and zero elsewhere. At low frequency $\delta I$ is uniform. The bracket vanishes at both held ends, so integration over the channel gives $\delta I=j\Delta/L$. Slices fluctuate independently, and their densities add:
\begin{equation}
S_d=\sum\frac{\Delta^2}{L^2}\,
\frac{4\Theta\mu WC_{ox}Vq}{\Delta}
=4\Theta g_m\int_0^1 q\,d\xi
=4\Theta g_m\,\frac23 .
\end{equation}
Thus $\gamma=2/3$ in this model. The matching rule needs $\gamma$ to be independent of width, not to have this value.

\section{Referring the noise to the input}

Let $i_s$ be the signal current, $i_d$ the drain noise current, $v_g$ the gate voltage and $v_o$ the buffered output. Take time dependence $\exp(i\omega t)$, put $s=i\omega$ and $C_T=C_D+C_G$, and let $C_f$, already counted in $C_D$, return $v_o$ to the gate. With load impedance $Z$,
\begin{align}
sC_Tv_g-sC_fv_o&=i_s,\\
v_o&=-Z(g_mv_g+i_d).
\end{align}
The first equation gives $v_g=i_s/(sC_T)+C_fv_o/C_T$. Substitution in the second gives
\begin{equation}
v_o\left(1+\frac{Zg_mC_f}{C_T}\right)
=-Z\left(\frac{g_m}{sC_T}i_s+i_d\right).
\label{loop}
\end{equation}
Feedback multiplies signal and noise by the same factor. The input current that would produce the same output as $i_d$ is
\begin{equation}
i_{eq}=\frac{i\omega C_T}{g_m}i_d,\qquad
S_i=\frac{\omega^2C_T^2}{g_m^2}\,4\Theta\gamma g_m
=\frac{4\Theta\gamma\omega^2C_T^2}{g_m}.
\label{si}
\end{equation}

The factor on the left of (\ref{loop}) does depend on $W$. If $Zg_mC_f/C_T$ is large over the signal band, then $v_o\simeq-i_s/(sC_f)$ and the signal response no longer contains $W$. Otherwise the later filter has to be readjusted when widths are compared.

Let $H(\omega)$ be the transform of the response to a unit charge. Then
\begin{equation}
N^2=\int_0^\infty S_i|H|^2df=A\,\frac{C_T^2}{g_m},\qquad
A=4\Theta\gamma\int_0^\infty\omega^2|H|^2df .
\label{general}
\end{equation}
For fixed $H$, $A$ does not contain $W$, so the position of the minimum does not depend on the pulse shape, provided the integral converges.

For the stated pulse, whose peak is 1 at $t=\tau$,
\begin{equation}
H=\frac{\exp(1)}{\tau}\int_0^\infty t\,
e^{-(1/\tau+i\omega)t}dt
=\frac{\exp(1)\,\tau}{(1+i\omega\tau)^2}.
\end{equation}
Put $y=\omega\tau$, so that $df=dy/(2\pi\tau)$:
\begin{equation}
N^2=\frac{4\Theta\gamma C_T^2}{g_m}\,
\frac{\exp(2)}{2\pi\tau}\int_0^\infty\frac{y^2dy}{(1+y^2)^2}
=\frac{\exp(2)\gamma\Theta C_T^2}{2\tau g_m}.
\end{equation}
The integral is $\pi/4$, because $y=\tan\theta$ turns it into $\int_0^{\pi/2}\sin^2\theta\,d\theta$. Setting $g_m=\omega_TC_G$ yields the first part of (\ref{main}).

\section{Proof of the minimum and cost of mismatch}

Since $(C_D+C_G)^2=4C_DC_G+(C_G-C_D)^2$,
\begin{equation}
\frac{(C_D+C_G)^2}{C_G}=4C_D+\frac{(C_G-C_D)^2}{C_G}.
\label{identity}
\end{equation}
For $C_G>0$ the last term is non-negative and vanishes at $C_G=C_D$ alone. This proves the global minimum and gives its value. A narrow gate has too little transconductance. A wide gate loads the input and reduces the voltage produced by each signal electron.

With $x=C_G/C_D$, division of (\ref{identity}) by $4C_D$ gives
\begin{equation}
\frac{N^2}{N^2_{\min}}=1+\frac{(x-1)^2}{4x}.
\label{mismatch}
\end{equation}
This is unchanged by $x\to1/x$. A factor of two either way costs 12.5\% in $N^2$, or about 6\% in $N$; a factor of four costs 56\% in $N^2$. At fixed overdrive the gate with $x=1/2$ draws a quarter of the current of the gate with $x=2$ for the same series noise, so an error towards the narrow side is the cheaper one in power. This symmetry holds for white channel noise alone; with the fixed 10~k$\Omega$ load of the example, $x=1/2$ has a third more $N^2$ than $x=2$.

\section{When the drain current is fixed instead}

If $I$ is fixed, as by a power budget at a fixed supply voltage, the overdrive changes with width. (If the supply instead follows the overdrive, fixed power $IV$ means fixed $WV^3$, so $g_m\propto W^{2/3}$ and the optimum is $C_G=C_D/2$.) Eliminating $V$ from the expressions for $I$ and $g_m$ gives
\begin{equation}
g_m=\sqrt{\frac{2\mu C_{ox}WI}{L}}\propto\sqrt{C_G}.
\end{equation}
The quantity to minimise is now $F=(C_D+C_G)^2/\sqrt{C_G}$, with
\begin{equation}
\frac{d\ln F}{dC_G}=\frac{2}{C_D+C_G}-\frac1{2C_G}
=\frac{3C_G-C_D}{2C_G(C_D+C_G)}.
\end{equation}
The derivative is negative below $C_G=C_D/3$ and positive above it, so that is the global minimum. Relative to $C_G=C_D$ at the same current, $N^2$ is multiplied by $(4/3)^2\sqrt3/4\simeq0.77$. The overdrive must rise by $\sqrt3$, which may not be available. The two rules answer different questions: one fixes current per width, the other total current.

\section{Noise induced in the gate}
\label{induced}

Channel voltage fluctuations also move charge on the gate. Let one slice at $\xi_0$, with charge $q_0$, produce the drain current $J$. Equation (\ref{pert}) becomes
\begin{equation}
g_m\frac{d(q\,\delta u)}{d\xi}=J-J\delta(\xi-\xi_0),
\end{equation}
whose solution, with $\theta$ the unit step, is $g_mq\,\delta u=J[\xi-\theta(\xi-\xi_0)]$. Its average along the channel is
\begin{equation}
\overline{\delta u}=\frac{J}{g_m}\left[
\int_0^1\!\frac{\xi\,d\xi}{\sqrt{1-\xi}}
-\int_{\xi_0}^1\!\frac{d\xi}{\sqrt{1-\xi}}\right]
=\frac{J}{g_m}\left(\frac43-2q_0\right).
\end{equation}
A rise in channel voltage lowers the gate charge, so
\begin{equation}
\delta Q_g=-WLC_{ox}\overline{\delta u}
=-\frac{C_GJ}{g_m}(2-3q_0).
\end{equation}
For a signal charge $Q_s$, charge balance at the input reads $C_Tv_g+\delta Q_g=Q_s$. The total drain current is then
\begin{equation}
g_mv_g+J=\frac{g_m}{C_T}\left(Q_s-\delta Q_g+\frac{C_TJ}{g_m}\right).
\end{equation}
The slice thus acts as an input charge $(J/g_m)[C_T+C_G(2-3q_0)]$. Weighting its square by the slice noise $q$, and using $\int q\,d\xi=2/3$, $\int q^2d\xi=1/2$ and $\int q^3d\xi=2/5$, one finds
\begin{align}
N^2&\propto\frac1x\int_0^1q\,[1+x+x(2-3q)]^2d\xi\nonumber\\
&=\frac1x\left[\frac23(1+x)^2-\frac13x(1+x)+\frac4{15}x^2\right]
=\frac{2}{3x}+1+\frac35x .
\end{align}
The middle term in the bracket is negative: the two effects of one channel partly cancel. The minimum is at $x=\sqrt{10/9}\simeq1.054$. There $N^2$ is 0.849 of the minimum without induced noise. Keeping $x=1$ gives $34/15$ in place of $1+2\sqrt{2/5}$, a loss below 0.1\%. In this long-channel model, equal capacitances therefore remain an adequate design choice when thermal noise dominates.

\section{Other noise sources}

\paragraph{Flicker noise.} Suppose insulator traps have uniform density $N_t$ per volume and energy, and time constants $\tau_t=\tau_0\exp(z/\lambda)$ at depth $z$. A trap with occupation $p$ has variance $p(1-p)$, and $\int p(1-p)\,dE=\Theta$ for Fermi occupation. With the one-sided Lorentzian $4\tau_t/(1+\omega^2\tau_t^2)$ and $dz=\lambda\,d\tau_t/\tau_t$, the charge density of noise per gate area is
\begin{equation}
N_t\Theta\lambda\int_0^\infty\frac{4\,d\tau_t}{1+\omega^2\tau_t^2}
=\frac{N_t\Theta\lambda}{f}.
\end{equation}
The limits assume a wide spread of time constants, reaching well below the peaking time: the flicker part of $N^2$ falls short of its $1/f$ value by 2\% for $\tau_0/\tau=0.02$ and by 17\% for $\tau_0/\tau=0.2$. Multiplying by the area $WL$ and dividing by $(WLC_{ox})^2$ gives the gate voltage density
\begin{equation}
S_v=\frac{N_t\Theta\lambda}{WLC_{ox}^2f}.
\end{equation}
This treats the trapped charge as a uniform threshold shift $\delta V_T$. Like the white gate density $4\Theta\gamma/g_m$, it varies as $1/W$, so flicker noise leaves the optimum in place as long as the charge it induces on the gate is neglected. That charge is not small. The mean channel voltage is $V/3$, so the shift moves the gate charge by $WLC_{ox}\,\delta V_T/3=C_G\,\delta V_T/2$. The equivalent input charge is then $(C_D+\tfrac32C_G)\,\delta V_T$ in magnitude, and flicker noise alone is least at $C_G=2C_D/3$. Independent traps act in proportion to the local field, which is largest near the drain; this raises the noise further and moves its optimum lower still. The simplest estimate below uses the uniform shift without induced charge and is low in these two respects. It also places all traps at the interface; in the drain current a trap at depth $z$ in an insulator of thickness $t$ counts with $(1-z/t)^2$, which for the example lowers the simplest estimate by 8--25\% as $\tau_0$ goes from $10^{-10}$ to $10^{-14}$~s. Such a trap also puts an image charge $z/t$ on the gate. With gate charge counted the equivalent input charge is proportional to $C_D(1-z/t)+\tfrac32C_G$, the reduction is only 3--10\%, and the flicker-only optimum falls from $2/3$ to 0.64--0.58. If the two densities cross at $f_c$, the flicker integral $\int_0^\infty y\,dy/(1+y^2)^2=1/2$ gives $N^2_{\rm fl}/N^2_{\rm white}=4\tau f_c$ for this pulse.

\paragraph{Parallel noise.} A dark current $I_d$ has one-sided density $2I_d$, so
\begin{equation}
N_d^2=2I_d\,\frac{\exp(2)\tau}{2\pi}
\int_0^\infty\!\frac{dy}{(1+y^2)^2}
=\frac{\exp(2)I_d\tau}{4}.
\end{equation}
A feedback resistor $R_f$ has density $4\Theta/R_f$ and acts like $I_d=2\Theta/R_f$. Neither density depends on $W$, so neither term moves the optimum by itself. The conductance $1/R_f$ does add to the input admittance: $\omega^2C_T^2$ in (\ref{si}) becomes $\omega^2C_T^2+1/R_f^2$, and for this pulse the minimum moves to $C_G=\sqrt{C_D^2+(\tau/R_f)^2}$. For $C_D=100$~fF and $\tau=5$~ns the shift is negligible at 10~M$\Omega$ and 12\% at 100~k$\Omega$, where the resistor noise dominates and the shift matters little.

Gate leakage proportional to $W$ does move it. Write $N^2=a(C_D+C_G)^2/C_G+bC_G$. The terms that vary are $aC_D^2/C_G+(a+b)C_G$, with minimum at $C_G=C_D\sqrt{a/(a+b)}$, below $C_D$.

For white channel noise, the best gate capacitance has been shown to be $C_G=C_D$ at fixed gate length and overdrive and $C_G=C_D/3$ at fixed drain current, and the effects of induced gate noise, flicker noise and parallel noise have been derived. What remains is a worked numerical example and a comparison with real devices.
